# Double-precision overflow of Slotboom exponentials in oxide-transistor simulation

## Problem

A device simulator writes the electron density of an oxide semiconductor as

\[
n=n_{\rm ref}\,e^{\psi/V_T}\,u,\qquad u=e^{-\phi_n/V_T},\qquad V_T=\frac{kT}{q}.
\]

Here \(\psi\) is the electrostatic potential, \(\phi_n\) the electron quasi-Fermi potential and \(q>0\) the elementary charge. The zero of \(\psi\) is chosen so that \(n=n_{\rm ref}\) when \(\psi=\phi_n=0\). The quantity \(u\) is the Slotboom variable. Electrons obey Boltzmann statistics, and the source has \(\phi_n=0\).

The example is a transistor of amorphous indium-gallium-zinc oxide with rough typical parameters:

- film 40 nm thick, relative permittivity 10, electron density \(10^{17}\) cm\(^{-3}\), mobility 10 cm\(^2\)/Vs;
- insulator of 100 nm silicon dioxide, relative permittivity 3.9;
- channel width and length 10 µm, threshold voltage 1 V;
- contact electron density \(n_c=10^{18}\) cm\(^{-3}\), gap 3.1 eV, effective mass 0.34 electron masses;
- \(V_{GS}=10\) V, \(V_{DS}=20\) V, temperature 300 K.

(a) Why is the variable \(u\) attractive?

(b) At what potential does \(e^{\psi/V_T}\) overflow in double precision?

(c) Which terminal voltage brings the simulation to this limit, and how does the choice of \(n_{\rm ref}\) matter?

(d) What happens to the computed densities, and how is the failure avoided?

(e) Do heating and degeneracy change the conclusion?

## Solution

### (a) The current becomes a pure gradient

The electron current density is the sum of drift and diffusion. With the electric field \(-d\psi/dx\),

\[
J_n=qD\frac{dn}{dx}-q\mu n\frac{d\psi}{dx}.
\]

Differentiating the product \(n=n_{\rm ref}e^{\psi/V_T}u\) gives

\[
\frac{dn}{dx}=n_{\rm ref}e^{\psi/V_T}\frac{du}{dx}+\frac{n}{V_T}\frac{d\psi}{dx}.
\]

The Einstein relation \(D=\mu V_T\), valid for Boltzmann statistics, turns the second term, once multiplied by \(qD\), into \(q\mu n\,d\psi/dx\). It cancels the drift term, leaving

\[
J_n=qDn_{\rm ref}\,e^{\psi/V_T}\frac{du}{dx}.
\]

For a given \(\psi\), the steady continuity equation without recombination, \(dJ_n/dx=0\), is therefore a diffusion equation for \(u\) with a positive coefficient. The price is that this coefficient varies exponentially with potential.

### (b) The overflow potential

The largest finite number in IEEE double precision has 53 significant binary digits, all equal to one, and the largest permitted exponent:

\[
M=(2-2^{-52})\,2^{1023}=2^{1024}(1-2^{-53})\approx1.798\times10^{308}.
\]

The factor in parentheses is so near one that its logarithm does not affect the digits used here. Thus

\[
\ln M\simeq1024\ln2=709.783.
\]

The exponential is finite as long as \(\psi/V_T\) does not exceed this number. At 300 K, \(V_T=25.852\) mV, so

\[
V_{\max}=V_T\ln M=(0.025852\ {\rm V})(709.783)=18.35\ {\rm V}.
\]

Since \(\psi\) enters through \(q\psi/kT\), the limit is proportional to absolute temperature. It contains no mobility, film thickness or gap. A bias of 1 V corresponds to an exponent of only 39, so a device operated near 1 V is far from the overflow limit. Rounding can still matter there: \(e^{-39}\) is below the relative precision \(2^{-53}\), so a code that computes \(u\) as \(1+\delta u\) in one step loses the drain-side values at about 1 V.

The other factor, \(u\), becomes small where \(\phi_n\) is large. The smallest positive double is \(2^{-1074}\). With rounding to nearest, a result below half of it becomes zero. The corresponding potential is

\[
V_0=V_T\,1075\ln2=(0.025852\ {\rm V})(745.133)=19.26\ {\rm V}.
\]

The two thresholds lie within 1 V of each other, but the first applies to \(\psi\) and the second to \(\phi_n\). In terms of drain bias they are 0.9 V apart when \(\psi=\phi_n\) at the drain, and 2.4 V apart for the intrinsic reference of part (c). If subnormal numbers are flushed to zero, \(u\) vanishes already at \(V_T\,1022\ln2=18.31\) V.

### (c) Drain bias, gate bias and reference

**Drain.** Let both contacts be neutral with the same density \(n_c\). The source has \(\phi_n=0\) and the drain has \(\phi_n=V_{DS}\). Setting \(n=n_c\) at each contact and taking logarithms gives

\[
\psi_S=V_T\ln\frac{n_c}{n_{\rm ref}},\qquad
\psi_D=V_{DS}+V_T\ln\frac{n_c}{n_{\rm ref}}.
\]

The whole drain bias enters the exponent at the drain contact. Provided the drain contact is the highest potential in the semiconductor, as in the pinched-off example, requiring \(\psi_D\le V_{\max}\) gives

\[
V_{DS,\max}=V_{\max}-V_T\ln\frac{n_c}{n_{\rm ref}}.
\]

This formula covers overflow only. A reference far above \(n_c\) gains at most 0.9 V, because \(u\) loses digits above 18.31 V and vanishes at 19.26 V; for \(n_{\rm ref}\) above about \(e^{35}n_c\) the drain density becomes zero, without any infinity as a warning, before the formula value is reached. If \(n_{\rm ref}=n_c\) and densities are stored in units of \(n_c\), the limit is 18.35 V. Another common reference is the intrinsic density \(n_i\). Taking equal effective densities of states \(N_c\) in the two bands, an assumption made for this estimate,

\[
n_i=N_ce^{-E_g/(2kT)}.
\]

The effective mass gives \(N_c=4.98\times10^{18}\) cm\(^{-3}\), and hence \(n_i=4.55\times10^{-8}\) cm\(^{-3}\). So small a number describes no measurable population; it serves as a reference. The source potential is then

\[
\psi_S=(0.025852\ {\rm V})\ln\frac{10^{18}}{4.55\times10^{-8}}=1.51\ {\rm V},
\]

and the permitted drain bias falls to \(18.35-1.51=16.84\) V. The decimals belong to the assumed parameters: a hole mass of 2 to 20 electron masses gives 16.88 to 16.92 V, and a gap of 3.0 to 3.3 eV gives 16.89 to 16.74 V. Inserting \(n_i\) into the general formula shows where the loss comes from:

\[
V_{DS,\max}=V_{\max}-\frac{E_g}{2q}-V_T\ln\frac{n_c}{N_c}.
\]

Half the gap is lost, so a wide-gap material reaches the limit sooner with this reference. The small prefactor \(n_i\) does not help, because the exponential is evaluated before it is multiplied by \(n_i\). A large prefactor does hurt. If \(n_ce^{\psi/V_T}\) is formed in physical units before it is multiplied by \(u\), it overflows earlier by \(V_T\) times the logarithm of the number \(n_c\): at 17.28 V with densities in cm\(^{-3}\) and at 16.92 V in m\(^{-3}\), close to the intrinsic-reference value.

**Gate.** A gate voltage that accumulates the film does not enter in the same way. Treat the overdrive \(V_{GS}-V_{th}=9\) V as the voltage across the insulator. The sheet charge at the source end is then

\[
\sigma=\frac{\varepsilon_i}{t_i}(9\ {\rm V})=0.311\ \mu{\rm C/cm}^2.
\]

To find the potential change inside the semiconductor, let \(y\) be the band bending divided by \(V_T\), and measure distance \(z\) in Debye lengths \(L_D=\sqrt{\varepsilon_sV_T/(qn_b)}=11.95\) nm, where \(n_b=10^{17}\) cm\(^{-3}\). The electron density is \(n_be^y\) and the fixed positive charge balances \(n_b\), so Poisson's equation reads

\[
\frac{d^2y}{dz^2}=e^y-1.
\]

Multiply by \(dy/dz\) and integrate from the neutral interior, where \(y=dy/dz=0\):

\[
\frac12\left(\frac{dy}{dz}\right)^2=e^y-1-y.
\]

At the surface Gauss's law gives a field of magnitude \(\sigma/\varepsilon_s\), hence \(|dy/dz|=\sigma L_D/(\varepsilon_sV_T)=16.2\). The right-hand side must equal \(16.2^2/2\simeq131\), which gives \(y=4.9\) and a bending of 0.127 V. The film is more than three Debye lengths thick, so treating its interior as neutral is adequate for this estimate.

The gate therefore adds between 0.1 and 0.2 V to the semiconductor potential at the source end, against several volts across the insulator. The range absorbs two refinements. If the film is depleted at threshold, 1.9 V of the overdrive only restores neutrality, leaving about 7.1 V across the insulator and a bending of 0.116 V; quantum confinement in the thin accumulation layer raises the 9 V value to about 0.19 V. A gate high enough to accumulate the drain end above \(n_c\) lowers the largest \(V_{DS}\) by about 0.07 V for a local overdrive of 9 V. In the converged solution, a gate bias of 20 V causes overflow by itself only if the code also evaluates the exponential at gate or insulator nodes, where no electron density is needed. Intermediate iterates can still fail: an undamped Newton step from a depleted film to \(V_{GS}=20\) V lets \(\psi\) in the film follow the gate to 19 V or more, which overflows. Limiting the potential update per iteration prevents this. A negative gate bias is different. In a model with electrons only, a fully depleted film has no further charge to screen the gate, and \(\psi\) follows it one to one, reaching about \(-21\) V at \(V_{GS}=-20\) V with reference \(n_c\) if the film is depleted at threshold, and about \(-19.1\) V if the threshold is the flat-band voltage. Below about \(-19.3\) V the factor \(e^{\psi/V_T}\) becomes zero and the equation for \(u\) with unscaled coefficients turns singular; the row scaling described in part (d) keeps it solvable. Holes or gap states, if modelled, can stop the potential earlier. A negative drain bias makes \(u\) overflow, at \(-18.35\) V.

**Why ordinary biases suffice.** Oxide transistors in display circuits are operated at roughly 10 to 20 V. The upper part of this range, applied to the drain, is enough. In the example the channel is pinched off where its potential reaches about 9 V, and the remaining 11 V falls near the drain. The overflow thus begins in that last region, and the drain contact reaches 20 V whatever the gate does.

| Temperature | Reference density | Largest \(V_{DS}\) |
|---|---|---|
| 250 K | \(n_c\) | 15.29 V |
| 300 K | \(n_c\) | 18.35 V |
| 300 K | \(n_i\) | 16.84 V |
| 350 K | \(n_c\) | 21.41 V |

The entries are the limits of the exponential alone, that is, for densities scaled by the reference. At \(V_{DS}=20\) V, three of the four cases fail.

### (d) An ordinary density from impossible factors

With \(n_{\rm ref}=n_c\), the drain density at 20 V is

\[
n_D=n_c\,e^{773.6}\,e^{-773.6}=n_c.
\]

The first exponential is about \(10^{336}\). The computer replaces it by infinity and the second by zero, and their product is "not a number". Between 18.35 and 19.26 V the second factor is still nonzero, and the product is infinity instead. Neither result says anything about the electrons.

**How the error spreads.** Consider a grid cell of length \(h\), and write \(p=\psi/V_T\). Let \(p\) rise linearly from \(p_i\) to \(p_{i+1}=p_i+\Delta\). The constant flux \(F=J_n/q\) obeys \(du/dx=Fe^{-p}/(Dn_{\rm ref})\). Integration over the cell gives

\[
u_{i+1}-u_i=\frac{F}{Dn_{\rm ref}}\,h\,e^{-p_i}\,\frac{1-e^{-\Delta}}{\Delta}.
\]

Solve for \(F\) and use \(e^{p_i}=e^{p_{i+1}}e^{-\Delta}\):

\[
F=\frac{Dn_{\rm ref}}{h}\,a_i(u_{i+1}-u_i),\qquad
a_i=e^{p_{i+1}}B(\Delta),\qquad B(z)=\frac{z}{e^z-1}.
\]

Equal fluxes on the two sides of node \(i\) require

\[
u_i=\frac{a_{i-1}u_{i-1}+a_iu_{i+1}}{a_{i-1}+a_i}.
\]

If \(a_i\) is infinite, numerator and denominator are no longer usable, and \(u_i\) becomes "not a number". Tridiagonal elimination then finds each \(u_i\) from its neighbour on the drain side, which carries the fault back towards the source.

To show this separately from the rest of the device, the potential was held fixed at

\[
\psi(s)=V_{DS}\,\frac{s+s^2}{2},\qquad s=\frac{x}{L},
\]

with density \(n_c\) at both ends and \(n_{\rm ref}=n_c\). This is a test profile, not the self-consistent potential of the transistor. On 201 nodes at 20 V, 12 exponentials overflow, but 200 densities are lost. The one survivor is the prescribed source value. The spread belongs to the unscaled coefficients: if the equation at node \(i\) is divided by \(e^{p_i}\) before any exponential is evaluated, only values of \(B\) remain in the matrix, and only the 12 nodes with overflowing factors are lost.

Raising the bias until this solver fails gives 18.3493 V with reference \(n_c\) and 16.8408 V with \(n_i\), in agreement with part (c). This requires \(B(\Delta)\) to be formed before it multiplies \(e^{p_{i+1}}\). If \(e^{p_{i+1}}\Delta\) is formed first, the product overflows earlier by \(V_T\ln\Delta\) when \(\Delta>1\). For the last cell, where \(\Delta\simeq5.3\) at the limit, this costs about 0.04 V. A form that multiplies two exponentials, such as \(a_i=\Delta\,e^{p_i}e^{p_{i+1}}/(e^{p_{i+1}}-e^{p_i})\), overflows at about half the limit, 9.2 V. The equivalent form \(a_i=e^{p_i}B(-\Delta)\), derived below, keeps the contact exponential out of the matrix; on this profile the interior densities then survive to 18.44 V with 200 cells and 18.83 V with 50. A neutral drain region, whose interior nodes sit at \(\psi_D\), removes this margin.

**Cure by using densities.** The definition of \(B\) gives

\[
B(-\Delta)=\frac{-\Delta}{e^{-\Delta}-1}=\frac{\Delta}{1-e^{-\Delta}}=e^{\Delta}B(\Delta),
\]

so \(a_i\) also equals \(e^{p_i}B(-\Delta)\). Use the first form of \(a_i\) with \(u_{i+1}\) and the second with \(u_i\). Each exponential then combines with its own \(u\) into a density:

\[
F=\frac{D}{h}\left[B(\Delta)n_{i+1}-B(-\Delta)n_i\right].
\]

This is the Scharfetter-Gummel flux. It is algebraically the same as the previous one, but contains only the potential difference across one cell. For \(\Delta\to0\), \(B\to1\) and the flux reduces to ordinary diffusion; a code needs a series there, or an accurate routine for \(e^z-1\) with a separate branch at \(\Delta=0\), to avoid cancellation and zero divided by zero. For large positive \(\Delta\), \(B(\Delta)\to0\) and \(B(-\Delta)\to\Delta\), which leaves drift of the electrons arriving from node \(i\).

At 20 V this form gives \(F=-389.39\,Dn_c/L\). The original Slotboom equations, solved with 50 decimal digits and a wider exponent range, give the same value, and so do 53 binary digits with the wider exponent range alone. The equations are therefore sound, and the failure belongs to the number format. The minus sign means that conventional current flows from drain to source.

The size of the flux can be understood by hand. Integrating \(du/dx\) over the whole channel, with \(P=V_{DS}/V_T=773.6\), gives

\[
\frac{FL}{Dn_c}=\frac{e^{-P}-1}{\int_0^1e^{-P(s+s^2)/2}\,ds}.
\]

The integrand is appreciable only for \(s\) of order \(2/P\), so \(e^{-Ps^2/2}\simeq1-Ps^2/2\). The integral is then

\[
\frac2P-\frac P2\cdot2\left(\frac2P\right)^3=\frac2P\left(1-\frac4P\right),
\]

and \(|F|L/(Dn_c)\simeq P/2+2=388.8\). The leading term is drift at the source, where the field is half its mean value. Direct quadrature gives 388.80. The grid result is 0.15% larger in magnitude because straight segments lie above this upward-curving potential, which makes the integral too small. The largest excess in \(p\) is \(P/(8\times200^2)=0.0024\), so an error of this size is expected.

The densities lie between 0.34 and 1.00 times \(n_c\). The field near the drain is three times that at the source, so the same drift flux needs about one third of the density.

**Cure by moving the reference.** Put the zero of potential halfway between the contacts. At 20 V the exponents then run from \(-387\) to \(+387\), and \(u\) is rescaled by the inverse factor. The Slotboom solver again gives \(-389.39\). For equal contact densities this doubles the overflow limit to about 36.7 V, but does not remove it. The gain holds only while \(\psi\) stays between the two contact potentials. Centring lowers every potential by half the drain bias, so a film depleted by a negative gate reaches the underflow of part (c) earlier: at \(V_{DS}=20\) V the unscaled equations turn singular near \(V_{GS}=-8\) V if the film is depleted at threshold, and near \(-10\) V if the threshold is the flat-band voltage.

### (e) Heating, degeneracy and the real device

**Heating.** In the gradual-channel model the current satisfies \(I\,dx=W\mu C_i(9\ {\rm V}-V)\,dV\), where \(C_i=\varepsilon_i/t_i\). Integration along the channel up to pinch-off at \(V=9\) V gives

\[
I=\frac{\mu C_iW}{2L}(9\ {\rm V})^2=14\ \mu{\rm A},
\]

and a power of 0.28 mW at 20 V. Treat the channel as an isothermal disc of equal area, radius \(r\), on thick glass of conductivity \(\kappa=1.1\) W/(m K). The standard thermal resistance of such a disc is \(1/(4\kappa r)\), which gives a rise of about 11 K. At this temperature the limit is 19.0 V, below 20 V; reaching 20 V needs a rise of 27 K with reference \(n_c\), and of 51 K with reference \(n_i\) evaluated at the raised temperature (56 K if \(n_i\) keeps its 300 K value). The disc picture assumes the heat is spread evenly, whereas 11 of the 20 V, and so 55% of the power, is dissipated within a few hundred nanometres of the drain, with about a quarter to a third of the total power in the first 100 nm. Without metal under the insulator the local rise at the drain edge is then about 24 to 30 K, depending on the length over which the 11 V fall and on the conductivities of the layers, so the limit comes close to 20 V, or just reaches it, at that spot only. The whole drain region is at 20 V and is cooler: the rise is below 27 K from at most 40 nm beyond the edge, and it is about 14 K at 1 µm into the drain and about 17 K at the ends of the channel width, where the limits are 19.2 and 19.4 V. The overflow therefore remains. Moreover, a 100 nm metal gate spreads the heat. For an extended metal sheet the peak rise is about 7 K at a conductivity of 300 W/(m K) and about 16 K at 30 W/(m K), which puts the limit between 18.8 and 19.3 V. A device with more power per unit size moves the limit past its drain bias only if the coolest semiconductor node at the drain potential is hot enough. These shifts assume that the code uses the local \(V_T(x)\) in both exponents. The current is then no longer a pure gradient: \(-q\mu n\,d\phi_n/dx\) equals the expression of part (a) minus \(q\mu n\phi_n\,(dV_T/dx)/V_T\), a term of about 5 to 8% of the current 1 µm from the drain in the case without metal. A simulation that holds the temperature at 300 K keeps the 300 K limit in any case.

**Degeneracy.** The accumulation layer of part (c) has a Boltzmann surface density of about \(1.4\times10^{19}\) cm\(^{-3}\), above \(N_c\). Fermi-Dirac statistics raise the bending from 0.127 to 0.138 V, which leaves the conclusion about the gate unchanged. Real contact regions may be doped more heavily than assumed. At \(10^{20}\) cm\(^{-3}\) the potential needed for a given density is 0.15 V higher than Boltzmann statistics predict. That is small beside 18 V, but the simple product \(n_{\rm ref}e^{\psi/V_T}u\) and the relation \(D=\mu V_T\) then need correction.

**High field.** The drain-side potential drop decays over a length \(\lambda\) found by balancing lateral field changes in the film against the field entering the insulator: \(\lambda=\sqrt{\varepsilon_st_st_i/\varepsilon_i}=101\) nm, with \(t_s\) the film thickness. The 11 V drop then implies a field scale of 1.1 MV/cm. The formula assumes \(\lambda\) large against the layer thicknesses, which is not met here. The two-layer condition \(\varepsilon_i\cot(t_i/\lambda)=\varepsilon_s\tan(t_s/\lambda)\) gives 119 nm and 0.9 MV/cm, and a thick oxide cap on the film lengthens the decay to 150 to 170 nm, with 0.75 to 0.9 MV/cm over the first 20 nm, depending on the shape of the drain contact. The value 1.1 MV/cm is kept below as a high estimate of the thickness-averaged field. For a triangular barrier of height \(E_g\) at this field, the semiclassical band-to-band tunnelling factor is about \(e^{-200}\); a two-band dispersion across the gap gives about \(e^{-118}\). Either is negligible. The transport model is less secure at such fields. A constant mobility gives a drift velocity of about half the thermal velocity and an energy gain per free path above \(kT\), so \(D=\mu V_T\) at the lattice temperature is doubtful near the drain. The mobility also implies a free path of only 0.4 nm, so \(N_c\) and the confinement estimate of part (c), which rest on an effective mass, are rough. Band-tail states and contact resistance are also left out. These affect the current and the shape of \(\psi\). A resistive contact also takes part of the terminal voltage. With the zero of potential at the source terminal, a drop at the drain contact raises the permitted terminal bias by the same amount, while a drop at the source contact does not change it.

The numerical output follows.

## Values computed for the example and the checks

```
Temperature: 300 K; thermal voltage: 25.8520 mV
Largest double: 1.79769e+308; its logarithm: 709.7827
Overflow potential: 18.3493 V
Underflow-to-zero exponent: 745.1332; potential: 19.2632 V
Overflow potential at 250 K: 15.291 V
Overflow potential at 350 K: 21.408 V
Example V_GS, V_DS, threshold: 10.0, 20.0, 1.0 V
V_DS/VT: 773.635; log10(exp(V_DS/VT)): 335.985
Double factors at V_DS: inf and 0.0
Their double product: nan
Gap: 3.1 eV; effective mass: 0.34 electron masses
Nc: 4.975e+18 cm^-3; estimated ni: 4.549e-08 cm^-3
Contact density: 1.0e+18 cm^-3
Intrinsic-reference contact offset: 1.509 V
Drain-bias limit with intrinsic reference: 16.841 V
Solver failure, contact-density reference: 18.3493 V
Solver failure, intrinsic reference: 16.8408 V
Grid nodes: 201; overflowing factors at 20 V: 12
Non-finite Slotboom densities at 20 V: 200
Safe test bias: 15.0 V; scaled flux: -292.42763
20 V scaled flux, double Slotboom: nan
20 V scaled flux, multiple-precision Slotboom: -389.38797
20 V scaled flux, Scharfetter-Gummel: -389.38797
20 V scaled flux, centred Slotboom: -389.38797
20 V scaled flux, direct integral: -388.79710
20 V density range/contact density: 0.3372 to 1.0000
Film, insulator thickness: 40, 100 nm
Film density: 1.0e+17 cm^-3; Debye length: 11.95 nm
Gate overdrive: 9.0 V; sheet charge: 0.3108 uC/cm2
Surface bending, Boltzmann: 0.1273 V
Surface bending, Fermi-Dirac: 0.1377 V
Degeneracy shift at 1.0e+20 cm^-3: 0.1511 V
Channel width, length: 10, 10 um
Drain current: 13.99 uA; power: 0.280 mW
Glass thermal conductivity: 1.1 W/(m K)
Estimated heating: 11.3 K; heated overflow limit: 19.04 V
Insulator field from overdrive: 0.90 MV/cm
Screening length: 101.3 nm
Pinch-off field scale: 1.09 MV/cm
Band-to-band tunnelling exponent: 200.2
```
